# Fitting carbonyl force constants to 13CO isotopomer bands by Gauss-Newton iteration: a program that tests the result

```python
"""
Result under test: CO-stretching force constants of M(CO)5L can be fitted to
isotopomer bands by Gauss-Newton steps with eigenvector gradients
    d nu/dp = u^T M D_p M u / (8 pi^2 c^2 nu),
and zero singular values of the weighted Jacobian reveal undetermined
combinations of the constants.
Symbols: K = sum_p p D_p force-constant matrix (N/m), M = diag(mu^-1/2),
mu reduced mass of each CO, u eigenvector of M K M, nu wavenumber (cm^-1).
Constants p: k_ax, k_eq, k_cis, k_trans (equatorial pairs), k_ae (axial-eq.).
Site 0 is axial; sites 1,2,3,4 go round the equator (1 trans to 3).
"""
import numpy as np
from scipy import constants as const

U = const.atomic_mass
C_CM = 100 * const.c                       # speed of light in cm/s
M_C12, M_C13, M_O, M_W = 12.0, 13.00335, 15.99491, 183.84
MU12 = M_C12 * M_O / (M_C12 + M_O)
MU13 = M_C13 * M_O / (M_C13 + M_O)
RHO = np.sqrt(MU12 / MU13)
NAMES = ["k_ax", "k_eq", "k_cis", "k_trans", "k_ae"]

D = np.zeros((5, 5, 5))
D[0, 0, 0] = 1
for i in range(1, 5):
    D[1, i, i] = 1
    D[4, 0, i] = D[4, i, 0] = 1
    for j in range(1, 5):
        if i != j:
            D[3 if abs(i - j) == 2 else 2, i, j] = 1

NONE, AXIAL = (0, 0, 0, 0, 0), (1, 0, 0, 0, 0)
EQUAT, ALL13 = (0, 1, 0, 0, 0), (1, 1, 1, 1, 1)
# kept positions in the ascending list: degenerate or unmoved bands used once
PARENT = (NONE, [0, 1, 3, 4])
AX = (AXIAL, [0, 4])
EQ = (EQUAT, [0, 1, 3, 4])
FULL13 = (ALL13, [0, 1, 3, 4])
THREE = [PARENT, AX, EQ]


def root_mass(labels):
    return 1 / np.sqrt(np.where(np.array(labels) == 1, MU13, MU12) * U)


def modes(K, labels):
    m = root_mass(labels)
    lam, vec = np.linalg.eigh(m[:, None] * K * m[None, :])
    return np.sqrt(lam) / (2 * np.pi * C_CM), vec


def bands_and_gradient(p, labels):
    nu, vec = modes(np.tensordot(p, D, 1), labels)
    w = root_mass(labels)[:, None] * vec
    dlam = np.einsum('in,pij,jn->np', w, D, w)
    return nu, dlam / (8 * np.pi**2 * C_CM**2 * nu[:, None])


def model(p, data):
    parts = [bands_and_gradient(p, lab) for lab, keep in data]
    nu = np.concatenate([q[0][d[1]] for q, d in zip(parts, data)])
    jac = np.vstack([q[1][d[1]] for q, d in zip(parts, data)])
    return nu, jac


def rms(p, data, obs):
    return np.sqrt(np.mean((obs - model(p, data)[0])**2))


def gauss_newton(start, data, obs, sigma, max_steps=100):
    p, history = np.array(start, float), []
    for _ in range(max_steps):
        nu, jac = model(p, data)
        left, s, right = np.linalg.svd(jac / sigma, full_matrices=False)
        use = s > 1e-8 * s[0]
        coef = (left.T @ ((obs - nu) / sigma))[use] / s[use]
        step = right[use].T @ coef
        history.append((np.sqrt(np.mean((obs - nu)**2)), np.abs(step).max()))
        p = p + step
        if history[-1][1] < 1e-7:
            break
    return p, history


def staged_fit(start, obs, sigma):
    """Unlabelled bands first, then all three isotopomers."""
    p, _ = gauss_newton(start, [PARENT], obs[:4], sigma)
    return gauss_newton(p, THREE, obs, sigma)


def singular(p, data, sigma):
    _, s, right = np.linalg.svd(model(p, data)[1] / sigma)
    s = np.concatenate([s, np.zeros(5 - len(s))])
    return s, right, int(np.sum(s > 1e-8 * s[0]))


def row(values, digits=2):
    return " ".join(f"{v:.{digits}f}" for v in values)


true = np.array([1520.0, 1590.0, 30.0, 60.0, 35.0])
sigma = 0.3
start_a = np.array([1510.0, 1600.0, 25.0, 50.0, 25.0])
start_b = np.array([1530.0, 1580.0, 30.0, 55.0, 45.0])

# gradients against central differences, and homogeneity of degree one half
for lab in (NONE, AXIAL, EQUAT, ALL13):
    nu, jac = bands_and_gradient(true, lab)
    h = 0.01
    for q in range(5):
        e = np.eye(5)[q] * h
        fd = (bands_and_gradient(true + e, lab)[0]
              - bands_and_gradient(true - e, lab)[0]) / (2 * h)
        assert np.allclose(fd, jac[:, q], atol=1e-6)
    assert np.allclose(jac @ true, nu / 2, rtol=1e-10)

# symmetry blocks against the diagonalized 5x5 matrix
kax, keq, kc, kt, kae = true
sym = keq + kt + 2 * kc
a1 = np.linalg.eigvalsh([[kax, 2 * kae], [2 * kae, sym]])
blocks = np.array([a1[0], keq - kt, keq - kt, keq + kt - 2 * kc, a1[1]])
nu0, vec0 = modes(np.tensordot(true, D, 1), NONE)
assert np.allclose(np.sqrt(blocks / (MU12 * U)) / (2 * np.pi * C_CM), nu0)

# each D_p acts as a multiple of the unit matrix on the degenerate pair
for q in range(5):
    proj = vec0[:, 1:3].T @ D[q] @ vec0[:, 1:3]
    assert np.allclose(proj, proj[0, 0] * np.eye(2), atol=1e-9)

# product rule: summed logarithmic gradients do not depend on the masses
log_sums = []
for lab in (NONE, AXIAL, EQUAT, ALL13):
    nu, jac = bands_and_gradient(true, lab)
    log_sums.append((jac / nu[:, None]).sum(axis=0))
assert np.allclose(log_sums, log_sums[0], atol=1e-11)

# interlacing of sorted bands when one site becomes heavier
for lab in (AXIAL, EQUAT):
    nu = bands_and_gradient(true, lab)[0]
    assert np.all(nu <= nu0 + 1e-8) and np.all(nu[1:] >= nu0[:-1] - 1e-8)

# ranks and the undetermined direction
sets = [("unlabelled", [PARENT], 4),
        ("unlab.+all-13CO", [PARENT, FULL13], 4),
        ("unlab.+axial", [PARENT, AX], 5),
        ("unlab.+equatorial", [PARENT, EQ], 5),
        ("all three", THREE, 5),
        ("all three, no B1", [(NONE, [0, 1, 4]), AX, EQ], 5)]
reports = []
for name, data, expected in sets:
    s, right, rank = singular(true, data, sigma)
    assert rank == expected
    reports.append((name, s, rank))
null = singular(true, [PARENT], sigma)[1][4]
null = null * np.sign(null[1])
formula = np.array([-4, 1, 1, 1, (kax - sym) / (2 * kae)])
formula /= np.linalg.norm(formula)
assert np.allclose(null, formula, atol=1e-8)
move_parent = np.abs(model(true + null, [PARENT])[0]
                     - model(true, [PARENT])[0]).max()
move_axial = np.abs(model(true + null, [AX])[0]
                    - model(true, [AX])[0]).max()
assert move_parent < 0.2 * move_axial

# synthetic observations and the fit
exact = model(true, THREE)[0]
rng = np.random.default_rng(7)
obs = np.round(exact + sigma * rng.standard_normal(len(exact)), 1)
clean, _ = staged_fit(start_a, exact, sigma)
assert np.allclose(clean, true, atol=1e-5)
fit, history = staged_fit(start_a, obs, sigma)
fit_b, _ = staged_fit(start_b, obs, sigma)
assert history[-1][1] < 1e-7 and np.allclose(fit, fit_b, atol=1e-5)
jac_fit = model(fit, THREE)[1] / sigma
error = np.sqrt(np.diag(np.linalg.inv(jac_fit.T @ jac_fit)))
assert np.all(np.abs(fit - true) < 4 * error)

# unlabelled bands alone: two starts, two different perfect fits
only_a, _ = gauss_newton(start_a, [PARENT], obs[:4], sigma)
only_b, _ = gauss_newton(start_b, [PARENT], obs[:4], sigma)
assert rms(only_a, [PARENT], obs[:4]) < 1e-6
assert rms(only_b, [PARENT], obs[:4]) < 1e-6
assert np.abs(only_a - only_b).max() > 5

# sign of k_ae is invisible; a start with k_ae = 0 never leaves it
flip = np.array([1, 1, 1, 1, -1.0])
mirror, _ = staged_fit(start_a * flip, obs, sigma)
assert np.allclose(mirror, fit * flip, atol=1e-5)
stuck, _ = staged_fit(start_a * np.array([1, 1, 1, 1, 0.0]), obs, sigma)
assert abs(stuck[4]) < 1e-6 and rms(stuck, THREE, obs) > 2 * sigma

# covariance against repeated noisy fits
jac_true = model(true, THREE)[1] / sigma
error_true = np.sqrt(np.diag(np.linalg.inv(jac_true.T @ jac_true)))
samples = []
for _ in range(500):
    noisy = exact + sigma * rng.standard_normal(len(exact))
    samples.append(gauss_newton(true, THREE, noisy, sigma, 40)[0])
spread = np.std(samples, axis=0, ddof=1)
assert np.allclose(spread, error_true, rtol=0.2)

# richer model 1: M-C stretches and metal motion, from Cartesian displacements
AXES = np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0], [-1, 0, 0], [0, -1, 0.0]])


def extended_bands(p, labels, k_mc, k_cross):
    B = np.zeros((10, 33))                 # atoms: metal, 5 C, 5 O
    mass = np.full(33, M_O)
    mass[:3] = M_W
    for i, e in enumerate(AXES):
        c, o = slice(3 + 3*i, 6 + 3*i), slice(18 + 3*i, 21 + 3*i)
        mass[c] = M_C13 if labels[i] else M_C12
        B[i, c], B[i, o] = -e, e           # CO stretch
        B[5 + i, :3], B[5 + i, c] = -e, e  # MC stretch
    G = (B / (mass * U)) @ B.T
    F = np.zeros((10, 10))
    F[:5, :5] = np.tensordot(p, D, 1)
    F[5:, 5:] = k_mc * np.eye(5)
    F[:5, 5:] = F[5:, :5] = k_cross * np.eye(5)
    L = np.linalg.cholesky(G)
    lam = np.linalg.eigvalsh(L.T @ F @ L)[5:]
    return np.sqrt(lam) / (2 * np.pi * C_CM)


for lab in (NONE, AXIAL, EQUAT):           # simple model is the uncoupled limit
    assert np.allclose(extended_bands(true, lab, 0, 0),
                       bands_and_gradient(true, lab)[0], atol=1e-6)
k_mc, k_cross = 200.0, 70.0
obs_mc = np.concatenate([extended_bands(true, lab, k_mc, k_cross)[keep]
                         for lab, keep in THREE])
fit_mc, hist_mc = staged_fit(start_a, obs_mc, sigma)
assert hist_mc[-1][1] < 1e-7

# richer model 2: Morse anharmonicity of each CO bond
x_e = 12.0                                 # anharmonicity constant, cm^-1
local = np.sqrt(keq / (MU12 * U)) / (2 * np.pi * C_CM)
omega = local + 2 * x_e
depth = omega**2 / (4 * x_e)
k_harm = MU12 * U * (2 * np.pi * C_CM * omega)**2
a_morse = np.sqrt(k_harm / (2 * depth * const.h * C_CM)) * 1e-10


def morse_fundamental(mu):
    x = np.linspace(-0.35, 0.55, 181)      # displacement in angstrom
    dx = x[1] - x[0]
    kin = const.hbar**2 / (2 * mu * U) * 1e20 / (const.h * C_CM)
    n = np.subtract.outer(np.arange(len(x)), np.arange(len(x)))
    safe = np.where(n == 0, 1, n)
    T = np.where(n == 0, np.pi**2 / 3, 2 * (1.0 - 2 * (n % 2)) / safe**2)
    H = kin * T / dx**2 + np.diag(depth * (1 - np.exp(-a_morse * x))**2)
    e = np.linalg.eigvalsh(H)
    return e[1] - e[0]


f12, f13 = morse_fundamental(MU12), morse_fundamental(MU13)
anh_shift = f13 - RHO * f12
assert abs(f12 - local) < 1e-3
assert abs(anh_shift - 2 * x_e * RHO * (1 - RHO)) < 1e-3
stiffer = (f13 / (RHO * f12))**2           # apparent constant of a 13CO site
obs_anh = []
for lab, keep in THREE:
    K = np.tensordot(true, D, 1)
    K = K + np.diag(np.array(lab) * np.diag(K) * (stiffer - 1))
    obs_anh.append(modes(K, lab)[0][keep])
obs_anh = np.concatenate(obs_anh)
fit_anh, hist_anh = staged_fit(start_a, obs_anh, sigma)
assert hist_anh[-1][1] < 1e-7

print("order of constants:", ", ".join(NAMES))
print(f"masses 12C 13C 16O W: {M_C12} {M_C13} {M_O} {M_W} u")
print(f"reduced masses 12CO, 13CO: {MU12:.4f} {MU13:.4f} u")
print(f"13CO/12CO wavenumber ratio: {RHO:.5f}")
print("constants behind the data:", row(true, 1), "N/m")
print("start A:", row(start_a, 1), "N/m")
print("start B:", row(start_b, 1), "N/m")
print(f"band error sigma: {sigma} cm^-1")
print("unlabelled bands A1,E,B1,A1, noise-free:", row(exact[:4]), "cm^-1")
calc = model(fit, THREE)[0]
for name, part in (("unlabelled", slice(0, 4)), ("axial 13CO", slice(4, 6)),
                   ("equatorial 13CO", slice(6, 10))):
    print(f"{name} observed:", row(obs[part], 1), "cm^-1")
    print(f"{name} fitted:  ", row(calc[part]), "cm^-1")
print("singular values of weighted Jacobian, 1/(N/m):")
for name, s, rank in reports:
    weak = f"{1 / s[4]:.2f} N/m" if rank == 5 else "unbounded"
    print(f" {name}: {row(s, 3)}; rank {rank}; weakest error {weak}")
print("undetermined direction, SVD:    ", row(null, 4))
print("undetermined direction, formula:", row(formula, 4))
print(f"1 N/m along it moves unlabelled bands by <= {move_parent:.4f} cm^-1")
print(f"  and axial-13CO bands by up to {move_axial:.4f} cm^-1")
print("unlabelled-only fit, start A:", row(only_a), "N/m")
print("unlabelled-only fit, start B:", row(only_b), "N/m")
print("full fit after unlabelled stage: rms (cm^-1), largest step (N/m)")
for n, (r, step) in enumerate(history[:6], 1):
    print(f" iteration {n}: {r:.4f}  {step:.2e}")
print(f"iterations to convergence: {len(history)}")
print("fitted constants:", row(fit), "N/m")
print("standard errors: ", row(error), "N/m")
print("fitted constants:", row(fit / 100, 4), "mdyn/angstrom")
print(f"final rms residual: {rms(fit, THREE, obs):.3f} cm^-1")
print("errors at true constants, formula:", row(error_true), "N/m")
print("errors from 500 noisy fits:       ", row(spread), "N/m")
print("fit from negative k_ae:", row(mirror), "N/m")
print("fit from k_ae = 0:", row(stuck + 0.0), "N/m")
print(f"  its rms residual: {rms(stuck, THREE, obs):.3f} cm^-1")
print(f"M-C model: k_MC {k_mc}, MC-CO interaction {k_cross} N/m")
print("  its unlabelled bands:", row(obs_mc[:4]), "cm^-1")
print("  apparent constants:", row(fit_mc), "N/m")
print(f"  rms residual: {rms(fit_mc, THREE, obs_mc):.3f} cm^-1")
print(f"Morse model: x_e {x_e} cm^-1, 13CO band raised {anh_shift:.3f} cm^-1")
print("  apparent constants:", row(fit_anh), "N/m")
print(f"  rms residual: {rms(fit_anh, THREE, obs_anh):.3f} cm^-1")
print("finished without a failed check")
```

Printed output:

```
order of constants: k_ax, k_eq, k_cis, k_trans, k_ae
masses 12C 13C 16O W: 12.0 13.00335 15.99491 183.84 u
reduced masses 12CO, 13CO: 6.8562 7.1724 u
13CO/12CO wavenumber ratio: 0.97771
constants behind the data: 1520.0 1590.0 30.0 60.0 35.0 N/m
start A: 1510.0 1600.0 25.0 50.0 25.0 N/m
start B: 1530.0 1580.0 30.0 55.0 45.0 N/m
band error sigma: 0.3 cm^-1
unlabelled bands A1,E,B1,A1, noise-free: 1925.06 1946.16 1983.95 2071.25 cm^-1
unlabelled observed: 1925.1 1946.2 1983.9 2071.0 cm^-1
unlabelled fitted:   1925.10 1946.26 1983.83 2070.99 cm^-1
axial 13CO observed: 1885.2 2067.4 cm^-1
axial 13CO fitted:   1885.44 2067.42 cm^-1
equatorial 13CO observed: 1914.2 1927.9 1976.9 2063.2 cm^-1
equatorial 13CO fitted:   1914.24 1927.56 1976.98 2063.19 cm^-1
singular values of weighted Jacobian, 1/(N/m):
 unlabelled: 5.753 4.365 3.046 2.998 0.000; rank 4; weakest error unbounded
 unlab.+all-13CO: 8.046 6.105 4.260 4.193 0.000; rank 4; weakest error unbounded
 unlab.+axial: 7.362 4.820 4.050 2.998 0.412; rank 5; weakest error 2.43 N/m
 unlab.+equatorial: 7.881 5.958 4.222 3.208 0.353; rank 5; weakest error 2.84 N/m
 all three: 9.085 6.314 4.874 3.453 0.589; rank 5; weakest error 1.70 N/m
 all three, no B1: 8.760 4.996 4.348 3.394 0.588; rank 5; weakest error 1.70 N/m
undetermined direction, SVD:     -0.7790 0.1947 0.1947 0.1947 -0.5286
undetermined direction, formula: -0.7790 0.1947 0.1947 0.1947 -0.5286
1 N/m along it moves unlabelled bands by <= 0.0047 cm^-1
  and axial-13CO bands by up to 0.1252 cm^-1
unlabelled-only fit, start A: 1510.63 1592.27 32.28 62.20 27.43 N/m
unlabelled-only fit, start B: 1532.62 1586.77 26.78 56.71 42.16 N/m
full fit after unlabelled stage: rms (cm^-1), largest step (N/m)
 iteration 1: 0.8146  9.46e+00
 iteration 2: 0.7563  1.21e+00
 iteration 3: 0.1385  1.19e-01
 iteration 4: 0.1379  1.31e-03
 iteration 5: 0.1379  5.39e-05
 iteration 6: 0.1379  1.10e-06
iterations to convergence: 7
fitted constants: 1520.25 1589.87 29.90 59.72 35.08 N/m
standard errors:  1.28 0.35 0.35 0.45 0.97 N/m
fitted constants: 15.2025 15.8987 0.2990 0.5972 0.3508 mdyn/angstrom
final rms residual: 0.138 cm^-1
errors at true constants, formula: 1.28 0.35 0.35 0.45 0.98 N/m
errors from 500 noisy fits:        1.28 0.35 0.34 0.47 0.97 N/m
fit from negative k_ae: 1520.25 1589.87 29.90 59.72 -35.08 N/m
fit from k_ae = 0: 1500.09 1593.96 35.28 66.51 0.00 N/m
  its rms residual: 1.530 cm^-1
M-C model: k_MC 200.0, MC-CO interaction 70.0 N/m
  its unlabelled bands: 1915.83 1937.06 1974.96 2062.62 cm^-1
  apparent constants: 1504.97 1575.44 29.98 60.06 35.06 N/m
  rms residual: 0.304 cm^-1
Morse model: x_e 12.0 cm^-1, 13CO band raised 0.523 cm^-1
  apparent constants: 1520.35 1590.11 30.00 59.93 34.98 N/m
  rms residual: 0.145 cm^-1
finished without a failed check
```
